# Wavevector reversal, relaxon parity, heat conduction and phonon viscosity: test program

```python
"""
Result under test: for phonons with time-reversal symmetry the symmetrised
collision matrix Omega commutes with the parity P: (q,s) -> (-q,s). Its
eigenvectors (relaxons) are odd or even; the thermal conductivity kappa is
carried by odd ones only, the phonon viscosity eta by even ones only.
Symbols: omega frequency, v group velocity, n Bose occupation,
S = sqrt(n(n+1)), population deviation = S*phi, d(phi)/dt = -Omega phi.
Model: zincblende crystal (no inversion centre) of springs, GaAs-like rough
parameters, three-phonon collisions summed explicitly on a wavevector mesh.
SI units inside the program.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc

hbar, kB = sc.hbar, sc.k
T = 300.0
a = 0.565e-9
mass = np.array([69.72, 74.92]) * sc.atomic_mass       # Ga, As
k_near, k_second = 110.0, 6.0                          # N/m, rough
hardening = 8.0                  # third derivative of bond energy = -8 k/d
THz = 2 * np.pi * 1e12
WIDTH = 0.4 * THz                # Gaussian broadening of energy conservation

cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(cell).T
volume_cell = abs(np.linalg.det(cell))
basis = np.array([[0, 0, 0], [a / 4, a / 4, a / 4]])

# bonds: (tail atom, head atom, head cell, spring constant)
bonds = [(0, 1, c, k_near) for c in
         [(0, 0, 0), (-1, 0, 0), (0, -1, 0), (0, 0, -1)]]
for atom in (0, 1):
    for c in [(1, 0, 0), (0, 1, 0), (0, 0, 1),
              (1, -1, 0), (0, 1, -1), (-1, 0, 1)]:
        bonds.append((atom, atom, c, k_second))
bond_R = np.array([np.array(b[2], float) @ cell for b in bonds])
bond_vec = np.array([bond_R[i] + basis[b[1]] - basis[b[0]]
                     for i, b in enumerate(bonds)])
bond_len = np.linalg.norm(bond_vec, axis=1)
bond_unit = bond_vec / bond_len[:, None]
bond_k = np.array([b[3] for b in bonds])


def cubic_tensor(k, g, d, u):
    """Third derivative of k*s^2/2 + g*s^3/6, s = stretch of a bond."""
    one = np.eye(3)
    mixed = (np.einsum('ab,c->abc', one, u) + np.einsum('bc,a->abc', one, u)
             + np.einsum('ac,b->abc', one, u))
    return (g - 3 * k / d) * np.einsum('a,b,c->abc', u, u, u) + k / d * mixed


cubic = np.array([cubic_tensor(k, -hardening * k / d, d, u)
                  for k, d, u in zip(bond_k, bond_len, bond_unit)])

reduced_mass = mass[0] * mass[1] / mass.sum()
scale = 4 / 3 * k_near / reduced_mass       # squared optical frequency, q = 0


def phonons(q, stiffening=0.0, field=0.0):
    """Frequencies, polarisations, velocities and bond maps at points q.
    stiffening: real extra restoring force on the relative Ga-As motion.
    field: artificial imaginary part that breaks D(-q) = conj(D(q)); the
    lattice stays stable if field does not exceed stiffening."""
    nq, nb = len(q), len(bonds)
    phase = np.exp(1j * q @ bond_R.T)
    head = np.zeros((nq, nb, 3, 6), complex)
    tail = np.zeros((nq, nb, 3, 6), complex)
    for b, (i, j, _, _) in enumerate(bonds):
        for c in range(3):
            head[:, b, c, 3 * j + c] = phase[:, b] / np.sqrt(mass[j])
            tail[:, b, c, 3 * i + c] = 1 / np.sqrt(mass[i])
    maps = head - tail
    x = np.einsum('bc,qbcn->qbn', bond_unit, maps)
    xh = np.einsum('bc,qbcn->qbn', bond_unit, head)
    D = np.einsum('qbm,qbn->qmn', x.conj() * bond_k[None, :, None], x)
    # tiny on-site term, the same at q and -q, fixes degenerate polarisations
    D = D + 1e-6 * scale * np.diag([1., 2, 3, 1, 2, 3])
    if stiffening or field:
        bx, by, bz = np.array([1., 2, 3]) / np.sqrt(14)
        gyro = 1j * np.array([[0, bz, -by], [-bz, 0, bx], [by, -bx, 0]])
        rel = np.array([np.sqrt(mass[1]), -np.sqrt(mass[0])])
        rel /= np.sqrt(mass.sum())
        D = D + scale * np.kron(np.outer(rel, rel),
                                stiffening * np.eye(3) + field * gyro)
    w2, e = np.linalg.eigh(D)
    gamma = np.linalg.norm(q, axis=1) * a < 1e-6
    w2[gamma, :3] = scale                   # placeholders, modes removed later
    assert w2.min() > 0, "unstable lattice"
    omega = np.sqrt(w2)
    v = np.zeros((nq, 6, 3))
    for c in range(3):
        half = np.einsum('qbm,qbn->qmn', xh.conj() * (
            -1j * bond_k * bond_R[:, c])[None, :, None], x)
        dD = half + half.conj().transpose(0, 2, 1)
        v[:, :, c] = np.einsum('qms,qms->qs', e.conj(), dD @ e).real
    v /= 2 * omega[:, :, None]
    return omega, e, v, maps, gamma


def build(N, width=WIDTH, n_cubic=4, stiffening=0.0, field=0.0):
    """Phonons and collision matrix on an N^3 mesh (N odd)."""
    h = N // 2
    r = np.arange(-h, h + 1)
    grid = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    nq = len(grid)

    def index(m):
        return ((m + h) % N) @ np.array([N * N, N, 1])

    q = grid @ recip / N
    omega, e, v, maps, gamma = phonons(q, stiffening, field)
    S = 1 / (2 * np.sinh(hbar * omega / (2 * kB * T)))
    F = np.einsum('qbcn,qns->qsbc', maps[:, :n_cubic], e)
    F *= np.sqrt(hbar / (2 * omega))[:, :, None, None]
    F[gamma, :3] = 0
    nb = n_cubic
    F_right = np.ascontiguousarray(F.transpose(2, 3, 0, 1)).reshape(nb, 3, -1)
    F_conj = F.conj().reshape(nq, 6, nb * 3)
    M = np.zeros((nq, 6, nq, 6))
    L = np.zeros((nq, 6, nq, 6))
    diag = np.zeros((nq, 6))
    pref = 2 * np.pi / (hbar**2 * nq) / (np.sqrt(2 * np.pi) * width)
    for i in range(nq):
        k = index(grid[i] + grid)           # merged phonon, modulo recip. lattice
        A = np.einsum('sba,bacd->bsdc', F[i], cubic[:nb]).reshape(nb, 18, 3)
        left = (A @ F_right).reshape(nb, 6, 3, nq, 6)
        left = left.transpose(3, 1, 4, 0, 2).reshape(nq, 36, nb * 3)
        V = (left @ F_conj[k].transpose(0, 2, 1)).reshape(nq, 6, 6, 6)
        detuning = (omega[i][None, :, None, None] + omega[:, None, :, None]
                    - omega[k][:, None, None, :])
        K = pref * (V.real**2 + V.imag**2) * np.exp(-0.5 * (detuning / width)**2)
        pair = np.einsum('jstu,ju->sjt', K, S[k])
        merge = np.einsum('jstu,jt->sju', K, S)
        M[i] = pair
        Li = L[i]
        Li[:, k, :] = merge
        diag[i] += np.einsum('sjt,jt->s', pair, S) / S[i]
        diag[k] += 0.5 * np.einsum('sju,s->ju', merge, S[i]) / S[k]
    n = 6 * nq
    L = L.reshape(n, n)
    Om = M.reshape(n, n) - L - L.T
    Om[np.arange(n), np.arange(n)] += diag.ravel()
    removed = np.zeros((nq, 6), bool)
    removed[gamma, :3] = True               # uniform translations
    keep = np.flatnonzero(~removed.ravel())
    flip = (index(-grid)[:, None] * 6 + np.arange(6)).ravel()
    flip = np.searchsorted(keep, flip[keep])
    # crystal momentum: shortest image, averaged over ties on zone faces
    g5 = np.arange(-2, 3)
    G = np.array(np.meshgrid(g5, g5, g5)).reshape(3, -1).T @ recip
    images = q[:, None, :] + G[None]
    length = np.linalg.norm(images, axis=2)
    tie = length < length.min(axis=1)[:, None] + 1e-7 / a
    q_fold = (images * tie[:, :, None]).sum(1) / tie.sum(1)[:, None]
    return SimpleNamespace(
        nq=nq, Om=Om[np.ix_(keep, keep)], flip=flip, S=S.ravel()[keep],
        omega=omega.ravel()[keep], v=v.reshape(-1, 3)[keep],
        q=np.repeat(q_fold, 6, axis=0)[keep],
        e=e.transpose(0, 2, 1).reshape(-1, 6)[keep],
        ties=int((tie.sum(1) > 1).sum()), width=width)


def drives(s):
    """Energy mode, and the 3 heat and 9 momentum-flux drive vectors."""
    vol = s.nq * volume_cell
    theta = s.S * s.omega
    theta = theta / np.linalg.norm(theta)
    heat = (s.S * hbar * s.omega)[:, None] * s.v / np.sqrt(vol * kB * T**2)
    mom = (s.S[:, None, None] * hbar * s.q[:, :, None] * s.v[:, None, :]
           / np.sqrt(vol * kB * T)).reshape(-1, 9)
    B = np.hstack([heat, mom])
    return theta, B - np.outer(theta, theta @ B)


def project(Om, theta):
    w = Om @ theta
    return (Om - np.outer(theta, w) - np.outer(w, theta)
            + (theta @ w) * np.outer(theta, theta))


SHEAR = [3 + i for i in (1, 2, 3, 5, 6, 7)]
LONG = [3 + 4 * i for i in range(3)]


def averages(d):
    """kappa, shear viscosity, longitudinal viscosity, averaged over axes."""
    return np.array([d[:3].mean(), d[SHEAR].mean(), d[LONG].mean()])


def solve_steady(s, Om=None):
    """Direct solution of the steady Boltzmann equation, no relaxons."""
    Om = s.Om if Om is None else Om
    theta, B = drives(s)
    reg = project(Om, theta) + np.diag(Om).mean() * np.outer(theta, theta)
    R = B.T @ np.linalg.solve(reg, B)
    d = np.diag(R)
    cross = np.abs(R[:3, 3:] / np.sqrt(np.outer(d[:3], d[3:]))).max()
    return averages(d), cross


def parity_defect(s):
    return np.linalg.norm(s.Om - s.Om[np.ix_(s.flip, s.flip)]) \
        / np.linalg.norm(s.Om)


# ---------- tests of the ingredients ----------
rng = np.random.default_rng(1)
u = np.array([1., 1, 1]) / np.sqrt(3)
w = rng.normal(size=3)


def bond_energy(t):
    stretch = np.linalg.norm(u + t * w) - 1
    return 0.5 * stretch**2 - 8 * stretch**3 / 6


h = 1e-3
third = (bond_energy(2 * h) - 2 * bond_energy(h) + 2 * bond_energy(-h)
         - bond_energy(-2 * h)) / (2 * h**3)
formula = np.einsum('abc,a,b,c->', cubic_tensor(1., -8., 1., u), w, w, w)
assert abs(third - formula) < 1e-3 * (1 + abs(formula))

q0 = np.array([[0.9, 0.5, 0.23]]) / a
dq = 1e-4 / a
v0 = phonons(q0)[2][0]
for c in range(3):
    step = np.eye(3)[c] * dq
    fd = (phonons(q0 + step)[0][0] - phonons(q0 - step)[0][0]) / (2 * dq)
    assert np.abs(fd - v0[:, c]).max() < 1e-4 * np.abs(v0).max()

# linearised net rate of one energy-conserving event, by finite difference
xs = np.array([0.4, 0.7, 1.1])
n3 = 1 / np.expm1(xs)
s3 = np.sqrt(n3 * (n3 + 1))
g3 = rng.normal(size=3)


def net_rate(t):
    p = n3 + t * s3**2 * g3
    return p[0] * p[1] * (p[2] + 1) - p[2] * (p[0] + 1) * (p[1] + 1)


fd_rate = (net_rate(1e-5) - net_rate(-1e-5)) / 2e-5
lin_rate = s3.prod() * (g3[0] + g3[1] - g3[2])
assert abs(fd_rate - lin_rate) < 1e-6 * (1 + abs(lin_rate))

# ---------- main system and its relaxons ----------
main = build(5)
theta, B = drives(main)
flip = main.flip
symmetry_error = np.abs(main.Om - main.Om.T).max() / np.abs(main.Om).max()
assert symmetry_error < 1e-10
freq_asym = np.abs(main.omega - main.omega[flip]).max() / main.omega.max()
vel_asym = np.abs(main.v + main.v[flip]).max() / np.abs(main.v).max()
defect = parity_defect(main)
assert freq_asym < 1e-9 and vel_asym < 1e-6 and defect < 1e-6
weight_ga = (np.abs(main.e[:, :3])**2).sum(1)
imbalance = np.abs(2 * weight_ga - 1).max()
assert imbalance > 0.01                     # inversion centre is really absent

OmQ = project(main.Om, theta)
OmQ = 0.5 * (OmQ + OmQ.T)
lam, vec = np.linalg.eigh(OmQ)
assert lam.min() > -1e-9 * lam.max()
raw_parity = np.einsum('ma,ma->a', vec, vec[flip])
gap = np.diff(lam)
nearest = np.minimum(np.r_[np.inf, gap], np.r_[gap, np.inf])
isolated = nearest > 1e-5 * lam.max()
worst = (1 - np.abs(raw_parity[isolated])).max()
assert isolated.sum() > 20 and worst < 1e-4

# a small multiple of P separates accidental odd-even degeneracies
eta_lift = 1e-5 * lam.max()
P = np.eye(len(flip))[flip]
lam2, rel = np.linalg.eigh(OmQ + eta_lift * P)
par = np.einsum('ma,ma->a', rel, rel[flip])
assert (1 - np.abs(par)).max() < 1e-4
rate = lam2 - eta_lift * par
energy = int(np.argmax(np.abs(theta @ rel)))
assert abs(theta @ rel[:, energy]) > 0.999 and par[energy] > 0
use = np.arange(len(rate)) != energy
assert rate[use].min() > 0
tau = np.zeros_like(rate)
tau[use] = 1 / rate[use]
parts = (B.T @ rel)**2 * tau                # drive x relaxon
share = np.array([parts[:3].mean(0), parts[SHEAR].mean(0),
                  parts[LONG].mean(0)])
odd = par < 0
odd_sum, even_sum = share[:, odd].sum(1), share[:, ~odd].sum(1)
direct, cross = solve_steady(main)
assert np.allclose(odd_sum + even_sum, direct, rtol=1e-5)
assert even_sum[0] < 1e-5 * direct[0]
assert odd_sum[1] < 1e-5 * direct[1] and odd_sum[2] < 1e-5 * direct[2]
assert cross < 1e-5


def count90(c):
    c = np.sort(c)[::-1]
    return int(np.searchsorted(np.cumsum(c), 0.9 * c.sum()) + 1)


single = averages((B**2 / np.diag(main.Om)[:, None]).sum(0))
leak = theta @ main.Om @ theta / np.diag(main.Om).mean()
drift = main.S[:, None] * main.q
drift = drift / np.linalg.norm(drift, axis=0)
drift_rate = np.einsum('mi,mi->i', drift, main.Om @ drift).mean()

# ---------- controls: stiffening alone, then time reversal broken ----------
CONTROL = 0.1
stiff_defect = parity_defect(build(5, stiffening=CONTROL))
assert stiff_defect < 1e-6
broken = build(5, stiffening=CONTROL, field=CONTROL)
b_freq = np.abs(broken.omega - broken.omega[broken.flip]).max() \
    / broken.omega.max()
b_defect = parity_defect(broken)
b_cross = solve_steady(broken)[1]
assert b_freq > 1e-6 and b_defect > 1e-4 and b_cross > 1e-5

# ---------- convergence and neglected effects ----------
fine, _ = solve_steady(build(7))
narrow, _ = solve_steady(build(7, width=0.75 * WIDTH))
all_cubic, _ = solve_steady(build(5, n_cubic=len(bonds)))

iso_m, iso_f = np.array([68.926, 70.925]), np.array([0.601, 0.399])
mean_m = iso_m @ iso_f
g_iso = iso_f @ (1 - iso_m / mean_m)**2
ga = main.e[:, :3]
diff = main.omega[:, None] - main.omega[None]
W = (np.pi / (2 * main.nq) * g_iso * np.outer(main.omega, main.omega)
     * np.abs(ga.conj() @ ga.T)**2 * np.exp(-0.5 * (diff / WIDTH)**2)
     / (np.sqrt(2 * np.pi) * WIDTH))
with_iso, _ = solve_steady(main, main.Om + np.diag(W.sum(1)) - W)

Z_born, eps_inf = 2.0, 11.0                 # rough
polar = (Z_born * sc.e)**2 / (sc.epsilon_0 * eps_inf * reduced_mass
                              * volume_cell)
split = (np.sqrt(scale + polar) - np.sqrt(scale)) / THz
linewidth = (np.diag(main.Om) / main.omega).max()


def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("lattice constant", a * 1e9, "nm")
show("Ga mass", mass[0] / sc.atomic_mass, "u")
show("As mass", mass[1] / sc.atomic_mass, "u")
show("near spring", k_near, "N/m")
show("second-neighbour spring", k_second, "N/m")
show("bond hardening number -g d/k", hardening)
show("energy broadening", WIDTH / THz, "THz")
show("optical frequency at q=0", np.sqrt(scale) / THz, "THz")
show("lowest, mesh 5", main.omega.min() / THz, "THz")
show("highest, mesh 5", main.omega.max() / THz, "THz")
show("phonon modes, mesh 5", len(rate), fmt='d')
show("mesh points tied on zone faces", main.ties, fmt='d')
show("largest Ga-As weight imbalance", imbalance)
show("relative frequency asymmetry", freq_asym, fmt='.1e')
show("relative velocity parity error", vel_asym, fmt='.1e')
show("relative parity defect of Omega", defect, fmt='.1e')
show("isolated relaxons tested", int(isolated.sum()), fmt='d')
show("their worst 1-|parity|", worst, fmt='.1e')
show("odd relaxons", int(odd.sum()), fmt='d')
show("even relaxons incl. energy mode", int((~odd).sum()), fmt='d')
names = ["kappa", "shear viscosity", "longitudinal viscosity"]
units = ["W/(m K)", "uPa s", "uPa s"]
conv = np.array([1, 1e6, 1e6])
for i in range(3):
    show(names[i] + ", direct solution", direct[i] * conv[i], units[i])
    print(f"  odd sum {odd_sum[i]*conv[i]:.4g}, "
          f"even sum {even_sum[i]*conv[i]:.4g} {units[i]}")
    show("  single-mode approximation", single[i] * conv[i], units[i])
for i in (0, 1):
    top = int(np.argmax(share[i]))
    show(f"relaxons for 90% of {names[i]}", count90(share[i]), fmt='d')
    print(f"  largest: parity {par[top]:+.4f}, lifetime {tau[top]*1e12:.4g} ps,"
          f" share {100*share[i, top]/direct[i]:.3g} %")
show("heat-momentum cross response, relative", cross, fmt='.1e')
show("initial drift decay time (inverse mean rate)", 1e12 / drift_rate, "ps")
show("energy-mode leak / mean phonon rate", leak, fmt='.2e')
show("control strength / squared optical frequency", CONTROL)
show("  parity defect, real stiffening only", stiff_defect, fmt='.1e')
print("  with time reversal broken as well:")
show("  relative frequency asymmetry", b_freq, fmt='.2e')
show("  relative parity defect of Omega", b_defect, fmt='.2e')
show("  cross response, relative", b_cross, fmt='.2e')


def changes(label, new, old):
    c = 100 * (new / old - 1)
    print(f"{label}: kappa {c[0]:+.1f}, shear {c[1]:+.1f}, "
          f"longitudinal {c[2]:+.1f} %")


changes("shift mesh 5 to 7", fine, direct)
changes("shift broadening 0.4 to 0.3 THz, mesh 7", narrow, fine)
changes("effect of Ga isotopes", with_iso, direct)
changes("effect of second-neighbour cubic force", all_cubic, direct)
show("neglected polar LO-TO splitting (Z=2, eps=11)", split, "THz")
show("largest phonon decay rate / omega", linewidth)
print("all tests passed")
```

Output:

```
temperature: 300 K
lattice constant: 0.565 nm
Ga mass: 69.72 u
As mass: 74.92 u
near spring: 110 N/m
second-neighbour spring: 6 N/m
bond hardening number -g d/k: 8
energy broadening: 0.4 THz
optical frequency at q=0: 7.871 THz
lowest, mesh 5: 0.9352 THz
highest, mesh 5: 8.296 THz
phonon modes, mesh 5: 747
mesh points tied on zone faces: 12
largest Ga-As weight imbalance: 0.4286
relative frequency asymmetry: 0.0e+00
relative velocity parity error: 0.0e+00
relative parity defect of Omega: 5.1e-16
isolated relaxons tested: 299
their worst 1-|parity|: 2.6e-15
odd relaxons: 372
even relaxons incl. energy mode: 375
kappa, direct solution: 9.427 W/(m K)
  odd sum 9.427, even sum 6.369e-22 W/(m K)
  single-mode approximation: 8.979 W/(m K)
shear viscosity, direct solution: 202.9 uPa s
  odd sum 2.093e-18, even sum 202.9 uPa s
  single-mode approximation: 207.4 uPa s
longitudinal viscosity, direct solution: 372.7 uPa s
  odd sum 2.296e-21, even sum 372.7 uPa s
  single-mode approximation: 334.6 uPa s
relaxons for 90% of kappa: 50
  largest: parity -1.0000, lifetime 99.25 ps, share 10.1 %
relaxons for 90% of shear viscosity: 37
  largest: parity +1.0000, lifetime 97.26 ps, share 14.6 %
heat-momentum cross response, relative: 1.3e-16
initial drift decay time (inverse mean rate): 7.71 ps
energy-mode leak / mean phonon rate: 2.54e-03
control strength / squared optical frequency: 0.1
  parity defect, real stiffening only: 4.8e-16
  with time reversal broken as well:
  relative frequency asymmetry: 2.50e-02
  relative parity defect of Omega: 3.57e-02
  cross response, relative: 2.46e-03
shift mesh 5 to 7: kappa +42.2, shear +18.3, longitudinal +34.0 %
shift broadening 0.4 to 0.3 THz, mesh 7: kappa +6.7, shear +5.1, longitudinal +5.1 %
effect of Ga isotopes: kappa -1.2, shear -0.8, longitudinal -0.8 %
effect of second-neighbour cubic force: kappa +8.0, shear -18.9, longitudinal -4.5 %
neglected polar LO-TO splitting (Z=2, eps=11): 0.6042 THz
largest phonon decay rate / omega: 0.02516
all tests passed
```
